# Talman's FFT method for spherical Bessel transforms and its errors: a program that tests the result

```python
# Talman log-grid spherical Bessel transform, atomic units.
# g(k)=int j_l(kr) f(r) r^2 dr; a=r^(3-q) f, b=k^q g, bias q; r_n=exp(rho0+n*d),
# k_j=exp(kap0+j*d), L=N*d, T=pi/d, x0=rho0+kap0. Claim: b=FFT[u*FFT(a)]/N with
# u=M_l(q+it)exp(-i t x0), M_l(s)=sqrt(pi)2^(s-2)Gamma((l+s)/2)/Gamma((3+l-s)/2).
# Tested: M by quadrature, image (range aliasing), edge ringing, Nyquist tail and
# step aliasing laws, optimal bias. Examples: hydrogen 1s and 2p orbitals.
import numpy as np
from math import factorial
from scipy.special import loggamma, spherical_jn as jn, gamma
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
pi = np.pi

def M(l, s):
    s = np.asarray(s, dtype=complex)
    return np.exp(0.5*np.log(pi)+(s-2)*np.log(2)+loggamma((l+s)/2)-loggamma((3+l-s)/2))

def panels(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(20)
    e = np.linspace(lo, hi, n+1); h = (e[1]-e[0])/2
    return (e[:-1, None]+h*(x+1)).ravel(), np.tile(w*h, n)

def h1(l, z):
    return (-1j)**(l+1)*np.exp(1j*z)/z*sum(
        1j**m*factorial(l+m)/(factorial(m)*factorial(l-m)*(2*z)**m) for m in range(l+1))

def mellin_quad(l, s, X=5.0):  # real axis up to X, Hankel tails on rotated contours
    p, w = panels(-80, np.log(X), 170)
    val = np.sum(w*np.exp(s*p)*jn(l, np.exp(p)))
    y, v = panels(0, 50, 50); z = X+1j*y
    return val+0.5*np.sum(v*(1j*z**(s-1)*h1(l, z)-1j*np.conj(z)**(s-1)*np.conj(h1(l, z))))

def low_x0(l, q, d, target):
    x = np.angle(M(l, q+1j*pi/d))*d/pi
    return float(x+d*np.round((target-x)/d))

def correlate(a, d, x0, l, q):
    N = len(a); t = 2*pi*np.fft.fftfreq(N, d)
    u = M(l, q+1j*t)*np.exp(-1j*t*x0); u[N//2] = u[N//2].real
    return (np.fft.fft(u*np.fft.fft(a))/N).real

def sbt(f, rho0, d, N, l, q, target, shift=0.0, fold=0):
    x0 = low_x0(l, q, d, target)+shift
    a = 0
    for p in range(fold+1):
        r = np.exp(rho0+d*np.arange(N)-p*N*d); a = a+r**(3-q)*f(r)
    k = np.exp(x0-rho0+d*np.arange(N))
    return k, correlate(a, d, x0, l, q)/k**q

# kernel
dev = 0
for l, s in [(0, .5), (0, 1.5+3j), (0, 1.9-1j), (1, -.5+2j), (1, 1.5+1j), (3, 1+3j)]:
    dev = max(dev, abs(mellin_quad(l, s)/M(l, s)-1))
assert dev < 1e-9
print(f"Mellin kernel: max rel dev quadrature vs gamma formula = {dev:.1e}")
s = 1.3+2j
assert abs(gamma(s-1)*np.sin(pi*(s-1)/2)/mellin_quad(0, s)-1) < 1e-9
s = 1.8+1j
assert abs(mellin_quad(2, s)/((s+1-1)*mellin_quad(1, s-1))-1) < 1e-9
assert abs(mellin_quad(1, 1.2+2j)*mellin_quad(1, 1.8-2j)-pi/2) < 1e-9
mq = abs(mellin_quad(2, 1.5+2j)); assert abs(mq-np.sqrt(pi/2)) < 1e-9
print(f"|M_2(3/2+2i)| by quadrature = {mq:.8f}, sqrt(pi/2) = {np.sqrt(pi/2):.8f}")
for l, q in [(0, .5), (2, 1.9)]:
    assert abs(abs(M(l, q+200j))/(np.sqrt(pi/2)*200**(q-1.5))-1) < 1e-3
    assert abs(np.angle(M(l, q+200.001j)/M(l, q+199.999j))/0.002-np.log(200)) < 1e-3

f1 = lambda r: 2*np.exp(-r)
g1 = lambda k: 4/(1+k*k)**2
f2 = lambda r: r*np.exp(-r/2)/(2*np.sqrt(6))
g2 = lambda k: 4*k/(0.25+k*k)**3/(2*np.sqrt(6))
for k in (0.3, 1.0, 3.0):
    for l, f, g in ((0, f1, g1), (1, f2, g2)):
        val = quad(lambda r: jn(l, k*r)*f(r)*r*r, 0, 90, limit=400, epsabs=1e-12)[0]
        assert abs(val-g(k)) < 1e-9

# continuation in q and pole crossing on a long grid
for q, sub in ((2.5, 0.0), (-0.5, g1(0.0))):
    k, g = sbt(f1, -60., .1, 660, 0, q, -93.); m = abs(np.log(k)) < 3
    e = np.max(abs(g[m]/(g1(k[m])-sub)-1)); assert e < 1e-8
    print(f"long grid q={q}: max rel dev from g-{sub:.0f} = {e:.1e}")

# discrete inverse
a = np.random.default_rng(1).standard_normal(256); d = .05; x0 = low_x0(1, 1.2, d, -6)
inv = [np.max(abs(correlate(correlate(a, d, x, 1, 1.2), d, x, 1, 1.8)*2/pi-a)) for x in (x0, x0+d/2)]
assert inv[0] < 1e-11 and inv[1] > 1e-3
print(f"round trip error, low-ringing / worst offset = {inv[0]:.1e} / {inv[1]:.1e}")

# Nyquist tails of the discrete kernel
d, N = .05, 800; L, T = N*d, pi/d; j = np.arange(N); imp = (j == 0)*1.0
P = np.arange(-5000, 5001)*L
print(f"kernel tails: d={d}, N={N}, T={T:.3f}, values at D=ln T-x near -7")
for q, sh in ((1.5, d/2), (1.5, 0.), (1.0, 0.)):
    x0 = low_x0(0, q, d, -20)+sh; D = np.log(T)-x0-j*d; m = (D > -10) & (D < -5)
    w = correlate(imp, d, x0, 0, q)[m]; uN = M(0, q+1j*T)*np.exp(-1j*T*x0); Dm = D[m]
    if sh:
        pr = d/L*uN.imag/np.tan(pi*Dm/L)
    else:
        Dp = Dm[:, None]-P
        pr = d/pi*uN.real*np.sum((q-1.5)/(T*Dp**2)-1/(T*Dp**3), axis=1)
    pr = pr*(-1.)**j[m]; assert np.max(abs(w/pr-1)) < 0.01
    i = np.argmin(abs(Dm+7))
    print(f"  q={q} shift={sh/d:.1f}d: D={Dm[i]:.3f} w={w[i]:.4e} predicted={pr[i]:.4e}")

# step aliasing, q=3/2
q, rho0, d, N = 1.5, -24., .5, 60
r = np.exp(rho0+d*np.arange(N)); c = np.fft.fft(r**1.5*f1(r))*d; t = 2*pi*np.fft.fftfreq(N, d)
term = lambda tt: 2*np.exp(loggamma(1.5-1j*tt)+1j*tt*rho0)
assert np.max(abs(c-sum(term(t+2*n*pi/d) for n in range(-3, 4)))) < 1e-10
assert np.max(abs(c-term(t))) > 1e-4
print("step aliasing in b (1s, q=1.5): d, estimate, worst offset, low-ringing offset")
for d in (.5, .4, .3, .25):
    N = 2*round(15/d); T = pi/d; er = []
    for sh in (d/2, 0.):
        k, g = sbt(f1, rho0, d, N, 0, q, -39., sh); m = abs(np.log(k)) < 4
        er.append(np.max(abs(g-g1(k))[m]*k[m]**q))
    est = 4*abs(term(T)*M(0, q+1j*T))/pi**2
    assert 0.35 < er[0]/est < 1.4 and er[1] < er[0]/3
    print(f"  {d:.2f}  {est:.3e}  {er[0]:.3e}  {er[1]:.3e}")

# worked example grid
r0, N = 1e-4, 256; L = np.log(1e6); d = L/N; T = pi/d; rho0 = np.log(r0)
R0 = r0*np.exp(-d/2); Rtop = R0*np.exp(L); f0 = f1(0.0)
print(f"example: r0={r0:g} bohr, N={N}, L={L:.4f}, d={d:.5f}, T={T:.3f}")
print(f"R0={R0:.5e} bohr, R0*e^L={Rtop:.3f} bohr, band edge k=T/(R0 e^L)={T/Rtop:.4f} 1/bohr")

def pred(k, q, ring=None):  # images p<=0 of the truncated input, plus ring*(p=1 edge term)
    e = -g1(k)
    for p in range(-12, 1):
        K = k*np.exp(p*L); e = e+np.exp(p*q*L)*(g1(K)-f0*R0**2*jn(1, K*R0)/K)
    if ring is not None:
        K = k*np.exp(L); e = e-ring*np.exp(q*L)*f0*R0**2*jn(1, K*R0)/K
    return e
env = lambda k, q: f0*R0*np.exp((q-2)*L)/k**2

print("q, k (1/bohr), g exact, error, predicted error, envelope or g(0)/(e^{qL}-1) (bohr^1.5)")
for q in (.5, 1., 1.5, 1.9):
    k, g = sbt(f1, rho0, d, N, 0, q, -L); err = g-g1(k)
    m = k*Rtop <= 10  # tolerance: neglected sampling factor (t d)^2/24 = 1.2%
    assert np.max(abs(err-pred(k, q, 1.))[m]/env(k[m], q)) < 0.025
    if q < 1.6:
        m = (k > 10) & (k < 100)
        assert np.max(abs(err[m]*np.expm1(q*L)/g1(0.)-1)) < 0.01
    i = np.argmin(abs(k-.05)); n = np.argmin(abs(k-100))
    print(f"  {q} {k[i]:.5f} {g1(k[i]):.5f} {err[i]:.4e} {pred(k[i], q, 1.):.4e} {env(k[i], q):.3e}")
    print(f"  {q} {k[n]:.2f} {g1(k[n]):.3e} {err[n]:.4e} {pred(k[n], q):.4e} {g1(0.)/np.expm1(q*L):.3e}")

q = 1.5; k, g = sbt(f1, rho0, d, N, 0, q, -L); err = g-g1(k); t = k*Rtop
m = (t > 15) & (t < 30); h = (t[m]*d/2)/np.sin(t[m]*d/2)
rw = np.max(abs(err[m]-pred(k[m], q, h))/env(k[m], q))
rn = np.max(abs(err[m]-pred(k[m], q, 1.))/env(k[m], q))
assert rw < 0.04 and rw < rn
print(f"15<t<30 residual/envelope with, without sampling factor = {rw:.3f}, {rn:.3f}")
m = (t > 3*T) & (t < 10*T); rb = np.max(abs(err-pred(k, q))[m]/env(k[m], q)); assert rb < 0.02
print(f"beyond band edge (3T<t<10T) ringing/envelope = {rb:.1e}")
print(f"q=1.5 k grid: {k[0]:.5f} to {k[-1]:.1f} 1/bohr")
norm = 2/pi*np.sum(k**3*g*g)*d; assert abs(norm-1) < 1e-9
print(f"q=1.5 momentum-space norm - 1 = {norm-1:.1e}")
eV = pc['Hartree energy in eV'][0]; kin = {}
for q in (1.5, 1.0):
    k, g = sbt(f1, rho0, d, N, 0, q, -L); m = k <= 100
    kin[q] = np.sum((k**5*g*g)[m])*d/pi
    print(f"kinetic energy, k<=100, q={q}: {kin[q]:.7f} Ha = {kin[q]*eV:.5f} eV")
assert abs(kin[1.5]-.5) < 1e-5 and abs(kin[1.0]-.5) > 1e-3

# folded input: no edge, upper image 4 k^-4 exp(-(4-q)L)
q = 1.9; k, g = sbt(f1, rho0, d, N, 0, q, -L, fold=4); m = k < .05
up = 4/k**4*np.exp(-(4-q)*L); assert np.max(abs((g-g1(k))[m]/up[m]-1)) < 0.01
print(f"folded q=1.9 k={k[0]:.5f}: error={g[0]-g1(k[0]):.4e}, upper image={up[0]:.4e}")

# 2p: exponent q+l
q = .5; k, g = sbt(f2, rho0, d, N, 1, q, -L); m = (k > 10) & (k < 100)
A = 4*64/(2*np.sqrt(6)); lo = A*k/np.expm1((q+1)*L)
assert np.max(abs((g-g2(k))[m]/lo[m]-1)) < 0.01
i = np.argmin(abs(k-30))
print(f"2p q=0.5 A={A:.4f} k={k[i]:.3f}: error={g[i]-g2(k[i]):.4e}, predicted={lo[i]:.4e}")

# optimal bias
klo = .05; qs = np.arange(.6, 1.8, .01); mx = []
for q in qs:
    k, g = sbt(f1, rho0, d, N, 0, q, -L); mx.append(np.max(abs(g-g1(k))[k >= klo]))
qb, eb = qs[int(np.argmin(mx))], min(mx)
qstar = 1+np.log(g1(0.)*klo**2/(f0*R0))/(2*L); estar = 2*g1(0.)*np.exp(-qstar*L)
assert abs(qb-qstar) < 0.04 and 0.6 < eb/estar < 1.1
print(f"k_lo={klo} 1/bohr = {klo/(pc['Bohr radius'][0]*1e10):.4f} 1/Angstrom")
print(f"best bias: scan {qb:.2f}, formula {qstar:.3f}")
print(f"max error there: scan {eb:.3e}, formula {estar:.3e} bohr^1.5")
print("checks complete")
```

Running it gives:

```
Mellin kernel: max rel dev quadrature vs gamma formula = 2.6e-14
|M_2(3/2+2i)| by quadrature = 1.25331414, sqrt(pi/2) = 1.25331414
long grid q=2.5: max rel dev from g-0 = 2.6e-10
long grid q=-0.5: max rel dev from g-4 = 8.2e-13
round trip error, low-ringing / worst offset = 1.7e-14 / 1.7e-02
kernel tails: d=0.05, N=800, T=62.832, values at D=ln T-x near -7
  q=1.5 shift=0.5d: D=-6.988 w=-2.5622e-03 predicted=-2.5622e-03
  q=1.5 shift=0.0d: D=-7.013 w=9.1440e-07 predicted=9.1439e-07
  q=1.0 shift=0.0d: D=-7.012 w=-3.3567e-07 predicted=-3.3566e-07
step aliasing in b (1s, q=1.5): d, estimate, worst offset, low-ringing offset
  0.50  8.302e-04  6.464e-04  4.780e-05
  0.40  8.791e-05  6.518e-05  4.265e-06
  0.30  1.917e-06  1.089e-06  6.940e-08
  0.25  8.568e-08  8.784e-08  3.031e-09
example: r0=0.0001 bohr, N=256, L=13.8155, d=0.05397, T=58.213
R0=9.73377e-05 bohr, R0*e^L=97.338 bohr, band edge k=T/(R0 e^L)=0.5981 1/bohr
q, k (1/bohr), g exact, error, predicted error, envelope or g(0)/(e^{qL}-1) (bohr^1.5)
  0.5 0.05055 3.97964 4.0040e-03 4.0040e-03 7.619e-11
  0.5 101.95 3.701e-08 4.0040e-03 4.0040e-03 4.004e-03
  1.0 0.05056 3.97963 4.0309e-06 4.0309e-06 7.617e-08
  1.0 101.97 3.700e-08 4.0000e-06 4.0000e-06 4.000e-06
  1.5 0.05056 3.97963 3.0880e-05 3.0926e-05 7.616e-05
  1.5 101.97 3.699e-08 3.9994e-09 3.9994e-09 4.000e-09
  1.9 0.05056 3.97963 7.7535e-03 7.7656e-03 1.913e-02
  1.9 101.97 3.700e-08 1.5647e-11 1.5309e-11 1.592e-11
15<t<30 residual/envelope with, without sampling factor = 0.014, 0.077
beyond band edge (3T<t<10T) ringing/envelope = 1.7e-03
q=1.5 k grid: 0.01002 to 9488.9 1/bohr
q=1.5 momentum-space norm - 1 = -1.2e-12
kinetic energy, k<=100, q=1.5: 0.4999993 Ha = 13.60567 eV
kinetic energy, k<=100, q=1.0: 0.5107656 Ha = 13.89864 eV
folded q=1.9 k=0.01001: error=9.9880e-05, upper image=9.9880e-05
2p q=0.5 A=52.2558 k=30.264: error=1.5815e-06, predicted=1.5815e-06
k_lo=0.05 1/bohr = 0.0945 1/Angstrom
best bias: scan 1.16, formula 1.143
max error there: scan 9.230e-07, formula 1.116e-06 bohr^1.5
checks complete
```
